# Lattice-Mediated Magnetoelectric Response of a Model with Two Polar Modes: test program

```python
"""Lattice-mediated magnetoelectric response.
Result under test:
  alpha = alpha_el + (mu0/Omega) Ze^T K^-1 Zm
Ze, Zm: electric and magnetic dynamical charges; K: force constants with
relaxed spins; Omega: cell volume; alpha_ij = dP_i/dH_j.
Model: sublattices A, M, X move along z; M carries two antiparallel spins.
Internal units: eV, angstrom, tesla (for mu0*H), elementary charge.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

mu_B = const.physical_constants["Bohr magneton in eV/T"][0]
volume = 120.0                         # angstrom^3
spring_AX, spring_MX, spring_AM = 4.0, 12.0, 1.0   # eV/angstrom^2
quartic = 50.0                         # eV/angstrom^4
exchange, anisotropy = 0.019, 0.001    # eV
moment_size = 3.0                      # Bohr magnetons per spin
ionic_charge = np.array([2.0, 4.0, -6.0])          # e
dm_slope = np.array([0.002, -0.006, 0.004])       # eV/angstrom
dm_field = -0.0001                     # e angstrom
masses = np.array([140.0, 110.0, 100.0])          # atomic mass units

# Full nonlinear energy with unrestricted unit spin vectors.
coords = sp.symbols("uA uM uX a1 b1 a2 b2", real=True)
fields = sp.symbols("E bx by bz", real=True)
uA, uM, uX, a1, b1, a2, b2 = coords
E, bx, by, bz = fields
S1 = sp.Matrix([a1, b1, sp.sqrt(1 - a1**2 - b1**2)])
S2 = sp.Matrix([a2, b2, -sp.sqrt(1 - a2**2 - b2**2)])
D = sum(float(s) * u for s, u in zip(dm_slope, coords[:3])) + dm_field * E
energy = (spring_AX * (uA - uX)**2 + spring_MX * (uM - uX)**2
          + spring_AM * (uA - uM)**2) / 2 + quartic * (uM - uX)**4 / 4
energy -= E * sum(float(q) * u for q, u in zip(ionic_charge, coords[:3]))
energy += exchange * S1.dot(S2) + D * S1.cross(S2)[1]
energy -= anisotropy * (S1[2]**2 + S2[2]**2)
energy -= moment_size * mu_B * sp.Matrix([bx, by, bz]).dot(S1 + S2)
args = coords + fields
gradient_symbolic = [sp.diff(energy, x) for x in coords]
gradient_fn = sp.lambdify(args, gradient_symbolic, "numpy")
hessian_fn = sp.lambdify(args, sp.hessian(energy, coords).tolist(), "numpy")
dipole_fn = sp.lambdify(args, -sp.diff(energy, E), "numpy")
moment_fn = sp.lambdify(args, -sp.diff(energy, bx), "numpy")

SPINS = [3, 4, 5, 6]
ALL_X_FIXED = [0, 1, 3, 4, 5, 6]
ALL_A_FIXED = [1, 2, 3, 4, 5, 6]


def relax(field, free, displacement=(0.0, 0.0, 0.0)):
    """Newton minimization over the selected coordinates."""
    x = np.zeros(7)
    x[:3] = displacement
    for _ in range(10):
        g = np.array(gradient_fn(*x, *field), float)[free]
        h = np.array(hessian_fn(*x, *field), float)[np.ix_(free, free)]
        x[free] -= np.linalg.solve(h, g)
    g = np.array(gradient_fn(*x, *field), float)[free]
    h = np.array(hessian_fn(*x, *field), float)[np.ix_(free, free)]
    assert np.max(np.abs(g)) < 1e-13
    assert np.min(np.linalg.eigvalsh(h)) > 0
    return x


def field_derivative(observable, index, step, free):
    values = []
    for sign in (1, -1):
        field = np.zeros(4)
        field[index] = sign * step
        x = relax(field, free)
        values.append(np.array(observable(*x, *field), float))
    return (values[0] - values[1]) / (2 * step)


# Derived coefficients after elimination of the spin canting.
stiffness = exchange + anisotropy
K_bare = np.array([
    [spring_AX + spring_AM, -spring_AM, -spring_AX],
    [-spring_AM, spring_MX + spring_AM, -spring_MX],
    [-spring_AX, -spring_MX, spring_AX + spring_MX]])
K = K_bare - np.outer(dm_slope, dm_slope) / stiffness
Ze = ionic_charge + dm_field * dm_slope / stiffness
Zm = -moment_size * mu_B * dm_slope / stiffness
electronic = -moment_size * mu_B * dm_field / stiffness

# The same coefficients from displaced, spin-relaxed states.
K_fd, Ze_fd, Zm_fd = np.zeros((3, 3)), np.zeros(3), np.zeros(3)
zero_field, step = np.zeros(4), 1e-4
for j in range(3):
    states = [relax(zero_field, SPINS, sign * step * np.eye(3)[j])
              for sign in (1, -1)]
    forces = [np.array(gradient_fn(*x, *zero_field), float)[:3]
              for x in states]
    K_fd[:, j] = (forces[0] - forces[1]) / (2 * step)
    p = [dipole_fn(*x, *zero_field) for x in states]
    m = [moment_fn(*x, *zero_field) for x in states]
    Ze_fd[j] = (p[0] - p[1]) / (2 * step)
    Zm_fd[j] = (m[0] - m[1]) / (2 * step)
assert np.allclose(K_fd, K, rtol=0, atol=2e-6)
assert np.allclose(Ze_fd, Ze, rtol=0, atol=1e-8)
assert np.allclose(Zm_fd / mu_B, Zm / mu_B, rtol=0, atol=1e-6)
assert max(abs(Ze_fd.sum()), abs(Zm_fd.sum() / mu_B)) < 1e-8
assert np.max(np.abs(K_fd.sum(axis=1))) < 1e-8

# Dynamical charges are also forces per field at clamped displacement.
force_E = -field_derivative(gradient_fn, 0, 1e-3, SPINS)[:3]
force_H = -field_derivative(gradient_fn, 1, 0.1, SPINS)[:3]
assert np.allclose(force_E, Ze_fd, rtol=0, atol=1e-8)
assert np.allclose(force_H / mu_B, Zm_fd / mu_B, rtol=0, atol=1e-5)

# Lattice response in the gauge u_X = 0, and the total by relaxation.
K_two = K[:2, :2]
u_per_E = np.linalg.solve(K_two, Ze[:2])
u_per_T = np.linalg.solve(K_two, Zm[:2])
lattice = Ze[:2] @ u_per_T
total = lattice + electronic
direct = field_derivative(dipole_fn, 1, 0.1, ALL_X_FIXED)
direct_other_gauge = field_derivative(dipole_fn, 1, 0.1, ALL_A_FIXED)
converse = field_derivative(moment_fn, 0, 1e-4, ALL_X_FIXED)
clamped = field_derivative(dipole_fn, 1, 0.1, SPINS)
assert np.isclose(direct, total, rtol=1e-5, atol=0)
assert np.isclose(direct_other_gauge, direct, rtol=1e-8, atol=0)
assert np.isclose(converse, direct, rtol=1e-5, atol=0)
assert np.isclose(clamped, electronic, rtol=1e-5, atol=0)
for index in (2, 3):
    other = field_derivative(dipole_fn, index, 0.1, ALL_X_FIXED)
    assert abs(other / direct) < 1e-8
plus = relax([0, 0.1, 0, 0], ALL_X_FIXED)
minus = relax([0, -0.1, 0, 0], ALL_X_FIXED)
assert np.allclose((plus - minus)[:2] / 0.2, u_per_T, rtol=1e-5, atol=0)


def mode_analysis(mass):
    root = np.sqrt(mass)
    squared, vectors = np.linalg.eigh(K / np.outer(root, root))
    assert abs(squared[0]) < 1e-12 and squared[1] > 1e-3
    p = vectors[:, 1:].T @ (Ze / root)
    m = vectors[:, 1:].T @ (Zm / root)
    sign = np.where(p < 0, -1.0, 1.0)
    return squared[1:], p * sign, m * sign, vectors[:, 1:] * sign


squared, p_mode, m_mode, vectors = mode_analysis(masses)
mode_terms = p_mode * m_mode / squared
changed_masses = masses * np.array([1.0, 1.0, 2.0])
sq2, p2, m2, _ = mode_analysis(changed_masses)
changed_terms = p2 * m2 / sq2
assert np.isclose(mode_terms.sum(), lattice, rtol=1e-10, atol=0)
assert np.isclose(changed_terms.sum(), lattice, rtol=1e-10, atol=0)
assert np.max(np.abs(changed_terms - mode_terms)) > 1e-3 * abs(lattice)

# General tensor: direct response of all internal variables versus
# elimination of four fast variables followed by five displacements.
rng = np.random.default_rng(7)
R = rng.normal(size=(9, 9))
A = R @ R.T + 3 * np.eye(9)
gE, gH = rng.normal(size=(9, 3)), rng.normal(size=(9, 3))
full_tensor = gE.T @ np.linalg.solve(A, gH)
f, s = slice(0, 4), slice(4, 9)
transfer = A[s, f] @ np.linalg.inv(A[f, f])
K_general = A[s, s] - transfer @ A[f, s]
Ze_general = gE[s] - transfer @ gE[f]
Zm_general = gH[s] - transfer @ gH[f]
staged_tensor = (gE[f].T @ np.linalg.solve(A[f, f], gH[f])
                 + Ze_general.T @ np.linalg.solve(K_general, Zm_general))
assert np.allclose(full_tensor, staged_tensor, rtol=1e-9, atol=1e-10)
assert not np.allclose(full_tensor, full_tensor.T, atol=1e-3)

# Conversion from e angstrom/T per cell to ps/m.
to_ps = const.e * 1e-10 * const.mu_0 / (volume * 1e-30) * 1e12
frequency = np.sqrt(squared * const.e / (1e-20 * const.atomic_mass))
frequency /= 2 * np.pi * 1e12
polarization = total * const.e * 1e-10 / (volume * 1e-30) * 1e6


def show(label, values, unit, digits=5):
    numbers = " ".join(f"{v:.{digits}f}" for v in np.atleast_1d(values))
    print(f"{label}: {numbers} {unit}")


show("Cell volume", volume, "angstrom^3", 1)
show("Springs AX, MX, AM", [spring_AX, spring_MX, spring_AM],
     "eV/angstrom^2", 1)
show("Quartic MX coefficient", quartic, "eV/angstrom^4", 1)
show("Exchange J, anisotropy kappa, sum J_s",
     np.array([exchange, anisotropy, stiffness]) * 1e3, "meV", 1)
show("Moment per spin", moment_size, "mu_B", 1)
show("Ionic charges q (A,M,X)", ionic_charge, "e", 1)
show("DM slopes d (A,M,X)", dm_slope * 1e3, "meV/angstrom", 1)
show("DM field coefficient c", dm_field, "e angstrom", 5)
show("Masses (A,M,X)", masses, "u", 1)
for name, row in zip("AMX", K):
    show(f"K row {name}", row, "eV/angstrom^2")
show("Electric charges Ze (A,M,X)", Ze, "e")
show("Magnetic charges Zm (A,M,X)", Zm / mu_B, "mu_B/angstrom")
show("Determinant of K with X fixed", np.linalg.det(K_two),
     "eV^2/angstrom^4")
for name, row in zip("AM", np.linalg.inv(K_two)):
    show(f"Inverse K row {name}, X fixed", row, "angstrom^2/eV", 6)
show("u_A,u_M per electric field, X fixed", u_per_E,
     "angstrom/(V/angstrom)")
show("u_A,u_M at mu0*H = 1 T, X fixed", u_per_T * 1e6,
     "1e-6 angstrom", 4)
show("Ze K^-1 Zm", lattice / mu_B, "e mu_B angstrom/eV", 6)
show("Conversion of 1 e mu_B angstrom/eV", mu_B * to_ps, "ps/m", 5)
for n in range(2):
    show(f"Mode {n + 1} frequency", frequency[n], "THz", 4)
    show(f"Mode {n + 1} omega^2", squared[n], "eV/(angstrom^2 u)", 6)
    show(f"Mode {n + 1} eigenvector (A,M,X)", vectors[:, n],
         "(dimensionless)")
    show(f"Mode {n + 1} electric charge", p_mode[n], "e/sqrt(u)")
    show(f"Mode {n + 1} magnetic charge", m_mode[n] / mu_B,
         "mu_B/(angstrom sqrt(u))", 6)
    show(f"Mode {n + 1} alpha contribution", mode_terms[n] * to_ps,
         "ps/m")
show("Mode contributions with X mass doubled", changed_terms * to_ps,
     "ps/m")
show("Lattice alpha_zx", lattice * to_ps, "ps/m")
show("Clamped-ion alpha_zx", electronic * to_ps, "ps/m")
show("Total alpha_zx, formula", total * to_ps, "ps/m")
show("Total alpha_zx, relaxed dP/dH", direct * to_ps, "ps/m")
show("Total alpha_zx, relaxed mu0 dM/dE", converse * to_ps, "ps/m")
show("Lattice alpha_zx times light speed",
     lattice * to_ps * 1e-12 * const.c * 1e4, "1e-4 (dimensionless)", 4)
show("Total alpha_zx times light speed",
     total * to_ps * 1e-12 * const.c * 1e4, "1e-4 (dimensionless)", 4)
show("Polarization at mu0*H = 1 T", polarization, "microC/m^2", 4)
print("all good")
```

Running it gives:

```
Cell volume: 120.0 angstrom^3
Springs AX, MX, AM: 4.0 12.0 1.0 eV/angstrom^2
Quartic MX coefficient: 50.0 eV/angstrom^4
Exchange J, anisotropy kappa, sum J_s: 19.0 1.0 20.0 meV
Moment per spin: 3.0 mu_B
Ionic charges q (A,M,X): 2.0 4.0 -6.0 e
DM slopes d (A,M,X): 2.0 -6.0 4.0 meV/angstrom
DM field coefficient c: -0.00010 e angstrom
Masses (A,M,X): 140.0 110.0 100.0 u
K row A: 4.99980 -0.99940 -4.00040 eV/angstrom^2
K row M: -0.99940 12.99820 -11.99880 eV/angstrom^2
K row X: -4.00040 -11.99880 15.99920 eV/angstrom^2
Electric charges Ze (A,M,X): 1.99999 4.00003 -6.00002 e
Magnetic charges Zm (A,M,X): -0.30000 0.90000 -0.60000 mu_B/angstrom
Determinant of K with X fixed: 63.98960 eV^2/angstrom^4
Inverse K row A, X fixed: 0.203130 0.015618 angstrom^2/eV
Inverse K row M, X fixed: 0.015618 0.078135 angstrom^2/eV
u_A,u_M per electric field, X fixed: 0.46873 0.34378 angstrom/(V/angstrom)
u_A,u_M at mu0*H = 1 T, X fixed: -2.7137 3.7992 1e-6 angstrom
Ze K^-1 Zm: 0.168780 e mu_B angstrom/eV
Conversion of 1 e mu_B angstrom/eV: 9.71172 ps/m
Mode 1 frequency: 3.7163 THz
Mode 1 omega^2: 0.056508 eV/(angstrom^2 u)
Mode 1 eigenvector (A,M,X): 0.76876 -0.53881 -0.34450 (dimensionless)
Mode 1 electric charge: 0.13115 e/sqrt(u)
Mode 1 magnetic charge: -0.045058 mu_B/(angstrom sqrt(u))
Mode 1 alpha contribution: -1.01561 ps/m
Mode 2 frequency: 7.9309 THz
Mode 2 omega^2: 0.257362 eV/(angstrom^2 u)
Mode 2 eigenvector (A,M,X): 0.09487 0.62881 -0.77175 (dimensionless)
Mode 2 electric charge: 0.71891 e/sqrt(u)
Mode 2 magnetic charge: 0.097859 mu_B/(angstrom sqrt(u))
Mode 2 alpha contribution: 2.65475 ps/m
Mode contributions with X mass doubled: -1.15222 2.79136 ps/m
Lattice alpha_zx: 1.63914 ps/m
Clamped-ion alpha_zx: 0.14568 ps/m
Total alpha_zx, formula: 1.78482 ps/m
Total alpha_zx, relaxed dP/dH: 1.78482 ps/m
Total alpha_zx, relaxed mu0 dM/dE: 1.78482 ps/m
Lattice alpha_zx times light speed: 4.9140 1e-4 (dimensionless)
Total alpha_zx times light speed: 5.3508 1e-4 (dimensionless)
Polarization at mu0*H = 1 T: 1.4203 microC/m^2
all good
```
